# Why D₃ = D/2 for Two-Dimensional Diffusion-Limited Aggregation: verification in Python

```python
"""
Result under test: for two-dimensional diffusion-limited aggregation (DLA),
tau(3) = D, hence the generalised dimension D_3 = tau(3)/2 = D/2.
D       : fractal dimension, number of particles n ~ (size)^D
mu      : harmonic measure = probability that the next particle lands there
tau(q)  : integral of mu(ball of radius l)^(q-1) d(mu) ~ (l/size)^tau(q)
Phi     : conformal map, exterior of unit disc -> exterior of cluster
F       : capacity radius, Phi(w) ~ F w far away
Lengths in the cluster simulation are in units of the nominal particle radius.
Clusters are grown by composing maps that each add one bump, nominally a
half-disc. Actual bump areas vary, so D fitted by number, as here, can differ
slightly from D fitted by area.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20240611)


def log_capacity(curve):
    """ln F of a smooth closed curve from the logarithmic integral equation."""
    count = len(curve)
    half = count // 2
    t = 2 * np.pi * np.arange(count) / count
    wave = np.fft.fftfreq(count, 1 / count)
    speed = np.abs(np.fft.ifft(1j * wave * np.fft.fft(curve)))
    m = np.arange(1, half)
    weight = -(2 * np.pi / half) * (np.cos(np.outer(t, m)) / m).sum(axis=1)
    weight -= np.pi * np.cos(half * t) / half**2
    index = np.arange(count)
    gap = (index[:, None] - index[None, :]) % count
    chord = 2 * np.abs(np.sin(t[gap] / 2))
    distance = np.abs(curve[:, None] - curve[None, :])
    np.fill_diagonal(chord, 1.0)
    np.fill_diagonal(distance, speed)
    matrix = 0.5 * weight[gap] + (2 * np.pi / count) * np.log(distance / chord)
    density = np.linalg.solve(matrix, np.ones(count))
    return 1 / (density.sum() * 2 * np.pi / count)


def map_points(w, number, phases, sizes):
    """Phi(w) and |Phi'(w)| after the first `number` bumps."""
    slope = np.ones_like(w)
    for j in range(number - 1, -1, -1):
        phase, b = phases[j], sizes[j]
        x = w * np.conj(phase)
        k = 1 - b * b
        xp = x + 1
        s = k * (x - 1) / xp
        shift = 2j * b
        root = np.sqrt(s + shift) * np.sqrt(s - shift)
        t = 0.5 * (s + root)
        tm = 1 - t
        prod = tm * xp
        slope = slope * (4 * k * t / (root * prod * prod))
        w = phase * (1 + t) / tm
    return w, np.abs(slope)


# --- 1. Change of capacity when a conductor's boundary is displaced ---------
semi_x, semi_y, nodes, height = 2.0, 1.0, 400, 1e-3
t = 2 * np.pi * np.arange(nodes) / nodes
ellipse = semi_x * np.cos(t) + 1j * semi_y * np.sin(t)
tangent = -semi_x * np.sin(t) + 1j * semi_y * np.cos(t)
normal = -1j * tangent / np.abs(tangent)
cap_ellipse = np.exp(log_capacity(ellipse))
assert abs(cap_ellipse - (semi_x + semi_y) / 2) < 1e-8
print(f"ellipse semi-axes: {semi_x:.1f}, {semi_y:.1f} (length units)")
print(f"ellipse capacity radius, integral equation: {cap_ellipse:.6f}")
for name, centre in (("tip", 0.0), ("flat side", np.pi / 2)):
    profile = np.exp((np.cos(t - centre) - 1) / 0.05)
    up = log_capacity(ellipse + height * profile * normal)
    down = log_capacity(ellipse - height * profile * normal)
    direct = (up - down) / (2 * height)
    p = 1 / (2 * np.pi * np.abs(tangent))
    formula = 2 * np.pi * np.mean(p**2 * profile * np.abs(tangent)) * 2 * np.pi
    area = np.mean(profile * np.abs(tangent)) * 2 * np.pi
    assert abs(direct / formula - 1) < 1e-3
    print(f"{name}: d lnF/d height direct {direct:.6f}, formula {formula:.6f},"
          f" per area {direct / area:.5f}")

# --- 2. Per area, a half-disc raises capacity twice as much as a shallow bump
b_small, fine = 0.01, 40000
circle = np.exp(2j * np.pi * (np.arange(fine) + 0.5) / fine)
outline, _ = map_points(circle, 1, [1.0 + 0j], [b_small])
bump_area = 0.5 * np.sum(np.imag(np.conj(outline) * np.roll(outline, -1))) - np.pi
boundary_gain = np.mean(np.log(np.abs(outline)))
shape_factor = boundary_gain / (2 * np.pi * bump_area / (2 * np.pi) ** 2)
assert abs(shape_factor - 2) < 0.06      # curvature correction is of order b
print(f"half-disc to shallow-bump capacity ratio: {shape_factor:.3f}")

# --- 3. Grow an ensemble of DLA clusters -----------------------------------
clusters, total, samples = 24, 600, 1200
phases = np.ones((total, clusters, 1), complex)
sizes = np.zeros((total, clusters, 1))
log_f = np.zeros((total + 1, clusters))
for n in range(total):
    site = np.exp(2j * np.pi * rng.random((clusters, 1)))
    _, stretch = map_points(site, n, phases, sizes)
    b = np.minimum(0.5, 1 / (2 * stretch))   # nominal bump radius 1 on the cluster
    phases[n], sizes[n] = site, b
    log_f[n + 1] = log_f[n] + np.log((1 + b**2) / (1 - b**2))[:, 0]
mean_log_f = log_f.mean(axis=1)
fit_n = np.unique(np.geomspace(75, total, 30).astype(int))
dimension = 1 / np.polyfit(np.log(fit_n), mean_log_f[fit_n], 1)[0]
print(f"clusters: {clusters}, particles in each: {total},"
      f" boundary samples: {samples}")
print(f"D from growth of capacity radius: {dimension:.3f}")

# --- 4. Harmonic measure of the grown clusters -----------------------------
checkpoints = np.array([75, 150, 300, 600])
radii = np.geomspace(3, 10, 5)
orders = np.array([2, 3, 4])
angles = 2 * np.pi * (np.arange(samples) + 0.5) / samples
start = np.tile(np.exp(1j * angles), (clusters, 1))
moments = np.zeros((len(checkpoints), len(radii), len(orders)))
gain = np.zeros(len(checkpoints))
inverse_square = np.zeros(len(checkpoints))
worst_capacity, size_ratios = 0.0, []
for c, n in enumerate(checkpoints):
    points, stretch = map_points(start, n, phases, sizes)
    boundary_log = np.log(np.abs(points)).mean(axis=1)
    worst_capacity = max(worst_capacity, np.abs(boundary_log - log_f[n]).max())
    size_ratios.extend(np.abs(points).max(axis=1) / np.exp(log_f[n]))
    inverse_square[c] = np.mean(stretch**-2.0)
    gain[c] = 0.5 * inverse_square[c]
    for z in points:
        distance = np.abs(z[::3, None] - z[None, :])
        for r, radius in enumerate(radii):
            mass = (distance < radius).mean(axis=1)
            for o, q in enumerate(orders):
                moments[c, r, o] += np.mean(mass ** (q - 1)) / clusters
# Sampling of the boundary at finitely many angles limits this comparison.
assert worst_capacity < 0.02
assert min(size_ratios) > 1 and max(size_ratios) < 4
print(f"largest error of lnF from boundary mean: {worst_capacity:.5f}")
print(f"r_max/F range: {min(size_ratios):.3f} to {max(size_ratios):.3f}")

coarse = moments[:, 0, 1] / ((radii[0] / np.pi) ** 2 * inverse_square)
for c, n in enumerate(checkpoints):
    print(f"n={n}: F={np.exp(mean_log_f[n]):.2f} particle radii,"
          f" dlnF/dn={gain[c]:.6f}, ball moment={moments[c, 0, 1]:.5f},"
          f" ratio={coarse[c]:.3f}")
assert coarse.max() / coarse.min() < 1.4   # no systematic power of size

# Recorded growth against the third moment; about 1000 random events or more.
# Each recorded gain is close to 1/(2|Phi'|^2) by the choice of b, so this tests
# only the average over sites, not the capacity law itself.
for c in (1, 2):
    n = checkpoints[c]
    window = n // 5
    recorded = (mean_log_f[n + window] - mean_log_f[n - window]) / (2 * window)
    assert abs(recorded / gain[c] - 1) < 0.2
    print(f"n={n}: recorded dlnF/dn={recorded:.6f},"
          f" recorded/third-moment={recorded / gain[c]:.3f}")

# --- 5. The exponent relation ----------------------------------------------
log_size = mean_log_f[checkpoints]
tau_field = -np.polyfit(log_size, np.log(inverse_square), 1)[0]
tau_size = [-np.polyfit(log_size, np.log(moments[:, 0, o]), 1)[0]
            for o in range(3)]
tau_ball = [np.polyfit(np.log(radii), np.log(moments[-1, :, o]), 1)[0]
            for o in range(3)]
print(f"tau(3) from field moment against F: {tau_field:.3f}")
print("tau(2), tau(3), tau(4), fixed ball, growing cluster: "
      + ", ".join(f"{v:.3f}" for v in tau_size))
print("tau(2), tau(3), tau(4), fixed cluster, varying ball: "
      + ", ".join(f"{v:.3f}" for v in tau_ball))
print(f"ball radii fitted: {radii[0]:.1f} to {radii[-1]:.1f} particle radii")
print(f"D_3 (growing cluster): {tau_size[1] / 2:.3f}; D/2: {dimension / 2:.3f}")
print(f"D_3 (varying ball): {tau_ball[1] / 2:.3f}")
# Less than one decade of scale is available, hence the wide tolerances.
assert abs(tau_field - dimension) < 0.2
assert abs(tau_size[1] - dimension) < 0.25
assert abs(tau_ball[1] - dimension) < 0.3
for tau in (tau_size, tau_ball):
    assert np.argmin(np.abs(np.array(tau) - dimension)) == 1

# --- 6. Control: a needle that grows only at its tips ----------------------
theta = np.pi * (np.arange(200000) + 0.5) / 200000
x = np.cos(theta)
needle = []
for radius in (1e-5, 1e-4):
    mass = (np.arccos(np.clip(x - radius, -1, 1))
            - np.arccos(np.clip(x + radius, -1, 1))) / np.pi
    needle.append(np.mean(mass**2))
needle_tau = np.log10(needle[1] / needle[0])
assert abs(needle_tau - 1.5) < 0.03
print(f"needle tau(3): {needle_tau:.3f} (its growth dimension is one)")

# --- 7. Thin-cell zinc deposit: rough typical parameters, SI inside --------
# The attachment rate assumes the nominal half-disc area for each unit. The
# simulated bumps average about 2.1 times that area, which would lower the rate
# to about 0.09 units/s and the advance to about 7 nm/s. The moving-boundary and
# relaxation ratios would fall by the same factor.
unit, cell_gap, outer = 2e-6, 4e-6, 4e-4
diffusion, concentration, temperature = 7e-10, 50.0, 298.0
molar_volume, surface_energy = 9.2e-6, 1.0
rate_constant, overpotential = 1e-6, 0.25
density_step, viscosity = 8.0, 1e-3
faraday = const.e * const.N_A
leaf = unit * np.exp(mean_log_f[total])
supply = 2 * np.pi * diffusion * concentration / np.log(outer / leaf)
event_rate = supply * molar_volume / (np.pi * unit**2 / 2)
advance = leaf * gain[-1] * event_rate
current = 2 * faraday * supply * cell_gap
moving = advance * leaf / diffusion
relaxation = outer**2 / diffusion * advance / leaf
capillary = surface_energy * molar_volume / (const.R * temperature * unit)
# Transfer coefficient one half and two electrons: exponent F*eta/(R*T).
kinetic_speed = rate_constant * np.exp(
    faraday * overpotential / (const.R * temperature))
kinetic = diffusion / (kinetic_speed * unit)
# Peak speed of closed buoyant flow between horizontal plates, gradient over one
# leaf size. In a vertical cell convection would be much stronger.
flow = const.g * density_step * cell_gap**3 / (
    72 * np.sqrt(3) * viscosity * leaf)
convection = flow * leaf / diffusion
print(f"Zn: unit radius {unit * 1e6:.1f} um, gap {cell_gap * 1e6:.1f} um,"
      f" outer radius {outer * 1e6:.0f} um")
print(f"Zn: diffusivity {diffusion * 1e4:.1e} cm2/s,"
      f" concentration {concentration / 1000:.3f} mol/L, T {temperature:.0f} K")
print(f"Zn: molar volume {molar_volume * 1e6:.1f} cm3/mol,"
      f" surface energy {surface_energy:.1f} J/m2")
print(f"Zn: rate constant {rate_constant * 100:.1e} cm/s,"
      f" overpotential {overpotential:.2f} V")
print(f"Zn: density step {density_step / 1000:.4f} g/cm3,"
      f" viscosity {viscosity * 1000:.1f} mPa s")
print(f"Zn leaf capacity radius: {leaf * 1e6:.1f} um")
print(f"Zn attachment rate at nominal unit area: {event_rate:.4f} units/s")
print(f"Zn capacity-radius advance at nominal unit area: {advance * 1e9:.2f} nm/s")
print(f"Zn deposition current: {current * 1e6:.4f} uA")
print(f"neglected moving boundary, advance*radius/diffusivity, nominal unit area: {moving:.2e}")
print(f"neglected outer-field relaxation / growth time, nominal unit area: {relaxation:.3f}")
print(f"neglected gap/leaf radius: {cell_gap / leaf:.3f}")
print(f"neglected capillary length/unit radius: {capillary:.2e}")
print(f"neglected kinetic length/unit radius: {kinetic:.2e}")
print(f"neglected buoyant convection/diffusion, horizontal cell: {convection:.2e}")
print("success")
```

Output:

```
ellipse semi-axes: 2.0, 1.0 (length units)
ellipse capacity radius, integral equation: 1.500000
tip: d lnF/d height direct 0.084601, formula 0.084601, per area 0.14053
flat side: d lnF/d height direct 0.045786, formula 0.045786, per area 0.04136
half-disc to shallow-bump capacity ratio: 1.963
clusters: 24, particles in each: 600, boundary samples: 1200
D from growth of capacity radius: 1.716
largest error of lnF from boundary mean: 0.00107
r_max/F range: 1.226 to 2.199
n=75: F=11.26 particle radii, dlnF/dn=0.007539, ball moment=0.01039, ratio=0.756
n=150: F=16.64 particle radii, dlnF/dn=0.003826, ball moment=0.00519, ratio=0.744
n=300: F=25.05 particle radii, dlnF/dn=0.001946, ball moment=0.00265, ratio=0.746
n=600: F=37.62 particle radii, dlnF/dn=0.000978, ball moment=0.00133, ratio=0.744
n=150: recorded dlnF/dn=0.003881, recorded/third-moment=1.014
n=300: recorded dlnF/dn=0.002012, recorded/third-moment=1.034
tau(3) from field moment against F: 1.688
tau(2), tau(3), tau(4), fixed ball, growing cluster: 0.901, 1.700, 2.457
tau(2), tau(3), tau(4), fixed cluster, varying ball: 0.861, 1.619, 2.335
ball radii fitted: 3.0 to 10.0 particle radii
D_3 (growing cluster): 0.850; D/2: 0.858
D_3 (varying ball): 0.809
needle tau(3): 1.500 (its growth dimension is one)
Zn: unit radius 2.0 um, gap 4.0 um, outer radius 400 um
Zn: diffusivity 7.0e-06 cm2/s, concentration 0.050 mol/L, T 298 K
Zn: molar volume 9.2 cm3/mol, surface energy 1.0 J/m2
Zn: rate constant 1.0e-04 cm/s, overpotential 0.25 V
Zn: density step 0.0080 g/cm3, viscosity 1.0 mPa s
Zn leaf capacity radius: 75.2 um
Zn attachment rate at nominal unit area: 0.1927 units/s
Zn capacity-radius advance at nominal unit area: 14.18 nm/s
Zn deposition current: 0.1016 uA
neglected moving boundary, advance*radius/diffusivity, nominal unit area: 1.52e-03
neglected outer-field relaxation / growth time, nominal unit area: 0.043
neglected gap/leaf radius: 0.053
neglected capillary length/unit radius: 1.86e-03
neglected kinetic length/unit radius: 2.07e-02
neglected buoyant convection/diffusion, horizontal cell: 5.75e-05
success
```
